# Unequal stresses in an equibiaxially strained cubic (011) film: test program

```python
"""
Result under test: a cubic film with normal [011], equal in-plane strain eps
in all directions and a traction-free surface has the stresses
    along [100]  : M1*eps,  M1 = (c11+2*c12)*(c11-c12+2*c44)/D
    along [01-1] : M2*eps,  M2 = 4*c44*(c11+2*c12)/D
with D = c11+c12+2*c44. They are equal only for A = 2*c44/(c11-c12) = 1.
c11, c12, c44: cubic elastic constants; shear strains are tensor components.
Numbers are in eV and angstrom.
"""
import numpy as np
import sympy as sp
from scipy.constants import e as charge, angstrom
from scipy.optimize import minimize

T1 = np.array([1.0, 0.0, 0.0])
T2 = np.array([0.0, 1.0, -1.0]) / np.sqrt(2)
N = np.array([0.0, 1.0, 1.0]) / np.sqrt(2)


def moduli(c11, c12, c44):
    """Derived formulas for the [100] and [01-1] moduli."""
    d = c11 + c12 + 2 * c44
    bulk3 = c11 + 2 * c12
    return bulk3 * (c11 - c12 + 2 * c44) / d, 4 * c44 * bulk3 / d


def normal_ratio(c11, c12, c44):
    """Derived normal strain divided by the in-plane strain."""
    return -(c11 + 3 * c12 - 2 * c44) / (c11 + c12 + 2 * c44)


# Symbolic solution with all three relaxation components unknown
a, b, c = sp.symbols("c11 c12 c44", positive=True)
d1, d2, d3 = sp.symbols("d1 d2 d3", real=True)
n_s = sp.Matrix([0, 1, 1]) / sp.sqrt(2)
t1_s = sp.Matrix([1, 0, 0])
t2_s = sp.Matrix([0, 1, -1]) / sp.sqrt(2)
relax = d1 * t1_s + d2 * t2_s + d3 * n_s
strain_s = sp.eye(3) - n_s * n_s.T + (relax * n_s.T + n_s * relax.T) / 2


def hooke_entry(i, j):
    if i != j:
        return 2 * c * strain_s[i, j]
    return (a - b) * strain_s[i, i] + b * strain_s.trace()


stress_s = sp.Matrix(3, 3, hooke_entry)
traction = stress_s * n_s
sol = sp.solve([sp.expand(x) for x in traction], [d1, d2, d3], dict=True)[0]
assert sp.simplify(sol[d1]) == 0 and sp.simplify(sol[d2]) == 0
assert sp.simplify(sol[d3] - normal_ratio(a, b, c)) == 0
relaxed_s = stress_s.subs(sol)
m1_s, m2_s = moduli(a, b, c)
s1_s = (t1_s.T * relaxed_s * t1_s)[0]
s2_s = (t2_s.T * relaxed_s * t2_s)[0]
s12_s = (t1_s.T * relaxed_s * t2_s)[0]
assert sp.simplify(s1_s - m1_s) == 0
assert sp.simplify(s2_s - m2_s) == 0
assert sp.simplify(s12_s) == 0
gap_s = (a + 2 * b) * (a - b - 2 * c) / (a + b + 2 * c)
assert sp.simplify(s1_s - s2_s - gap_s) == 0
aniso_s = 2 * c / (a - b)
assert sp.simplify(s2_s / s1_s - 2 * aniso_s / (1 + aniso_s)) == 0


# Numerical solution from the full fourth-rank tensor, for any film normal
def film(consts, normal):
    """Stress and strain tensors for unit equibiaxial in-plane strain."""
    c11, c12, c44 = consts
    I = np.eye(3)
    tensor = c12 * np.einsum("ij,kl->ijkl", I, I)
    tensor += c44 * np.einsum("ik,jl->ijkl", I, I)
    tensor += c44 * np.einsum("il,jk->ijkl", I, I)
    for i in range(3):
        tensor[i, i, i, i] += c11 - c12 - 2 * c44
    in_plane = I - np.outer(normal, normal)
    acoustic = np.einsum("ijkl,j,l->ik", tensor, normal, normal)
    load = np.einsum("ijkl,kl,j->i", tensor, in_plane, normal)
    d = np.linalg.solve(acoustic, -load)
    strain = in_plane + (np.outer(d, normal) + np.outer(normal, d)) / 2
    return np.einsum("ijkl,kl->ij", tensor, strain), strain


def inverse_hooke(consts, stress):
    """Strain produced by a given stress, in the cube axes."""
    c11, c12, c44 = consts
    block = (c11 - c12) * np.eye(3) + c12 * np.ones((3, 3))
    strain = stress / (2 * c44)
    np.fill_diagonal(strain, np.linalg.solve(block, np.diag(stress)))
    return strain


def along(tensor, u):
    return u @ tensor @ u


rng = np.random.default_rng(7)
for _ in range(100):
    bulk3, shear2, c44_r = rng.uniform(0.2, 3.0, 3)
    c12_r = (bulk3 - shear2) / 3
    crystal = (c12_r + shear2, c12_r, c44_r)
    m1_r, m2_r = moduli(*crystal)
    stress_r, _ = film(crystal, N)
    phi = rng.uniform(0, np.pi)
    u = np.cos(phi) * T1 + np.sin(phi) * T2
    v = -np.sin(phi) * T1 + np.cos(phi) * T2
    normal_phi = m1_r * np.cos(phi)**2 + m2_r * np.sin(phi)**2
    shear_phi = (m2_r - m1_r) * np.sin(phi) * np.cos(phi)
    assert np.isclose(along(stress_r, u), normal_phi, atol=1e-10)
    assert np.isclose(u @ stress_r @ v, shear_phi, atol=1e-10)
    # the larger stress changes direction with the anisotropy ratio
    ratio_r = 2 * c44_r / shear2
    s1_r, s2_r = along(stress_r, T1), along(stress_r, T2)
    assert (s2_r > s1_r) == (ratio_r > 1)
    # the derived stresses must return equal in-plane strains
    back = inverse_hooke(
        crystal, m1_r * np.outer(T1, T1) + m2_r * np.outer(T2, T2))
    assert np.allclose([along(back, T1), along(back, T2)], 1, atol=1e-10)
    # threefold and fourfold film normals give isotropic in-plane stress
    for normal in (np.array([0, 0, 1.0]), np.ones(3) / np.sqrt(3)):
        s_iso, _ = film(crystal, normal)
        p = np.eye(3) - np.outer(normal, normal)
        assert np.allclose(s_iso, np.trace(s_iso) / 2 * p, atol=1e-10)

# Worked example: round model parameters
C11, C12, C44 = 1.0, 0.4, 0.5      # eV/angstrom^3
EPS, THICK = 0.01, 100.0           # strain; thickness in angstrom
model = (C11, C12, C44)


def relaxed_energy(e1, e2):
    """Energy density minimized over all strains involving the normal."""
    fixed = e1 * np.outer(T1, T1) + e2 * np.outer(T2, T2)

    def energy(d):
        s = fixed + (np.outer(d, N) + np.outer(N, d)) / 2
        x, y, z = np.diag(s)
        value = C11 * (x*x + y*y + z*z) / 2 + C12 * (x*y + y*z + z*x)
        return value + 2 * C44 * (s[0, 1]**2 + s[0, 2]**2 + s[1, 2]**2)

    return minimize(energy, np.array([0.1, -0.2, 0.3])).fun


M1, M2 = moduli(*model)
# Energy is quadratic, so unit strains and a large step lose no accuracy
STEP = 0.1
force1 = (relaxed_energy(1 + STEP, 1) - relaxed_energy(1 - STEP, 1))
force2 = (relaxed_energy(1, 1 + STEP) - relaxed_energy(1, 1 - STEP))
force1, force2 = force1 / (2 * STEP), force2 / (2 * STEP)
assert abs(force1 - M1) < 1e-6 and abs(force2 - M2) < 1e-6
assert abs(relaxed_energy(1, 1) - (M1 + M2) / 2) < 1e-6

stress, strain = film(model, N)
e3 = EPS * along(strain, N)
assert np.isclose(e3, EPS * normal_ratio(*model))
diag45 = (T1 + T2) / np.sqrt(2)
perp45 = (T2 - T1) / np.sqrt(2)
density = EPS**2 * np.sum(stress * strain) / 2
assert np.isclose(density, EPS**2 * (M1 + M2) / 2)


def young_poisson(t, p):
    """Young modulus along t and Poisson ratio for contraction along p."""
    s = inverse_hooke(model, np.outer(t, t))
    return 1 / along(s, t), -along(s, p) / along(s, t)


E1, NU1 = young_poisson(T1, T2)
E2, NU2 = young_poisson(T2, T1)
wrong1, wrong2 = E1 / (1 - NU1), E2 / (1 - NU2)
M001 = along(film(model, np.array([0, 0, 1.0]))[0], T1)
M111 = along(film(model, np.ones(3) / np.sqrt(3))[0], T2)
assert np.isclose(M001, (C11 + 2 * C12) * (C11 - C12) / C11)
assert np.isclose(wrong1, M001)
assert abs(wrong1 - M1) > 0.01 and abs(wrong2 - M2) > 0.01

GPA = charge / angstrom**3 / 1e9
U3 = "eV/angstrom^3"
print(f"C11 = {C11:.3f}, C12 = {C12:.3f}, C44 = {C44:.3f} {U3}")
print(f"anisotropy ratio A = {2 * C44 / (C11 - C12):.4f} (no unit)")
print(f"D = C11+C12+2*C44 = {C11 + C12 + 2 * C44:.4f} {U3}")
print(f"C11+2*C12 = {C11 + 2 * C12:.4f} {U3}")
print(f"C11-C12+2*C44 = {C11 - C12 + 2 * C44:.4f} {U3}")
print(f"in-plane strain = {EPS:.4f} (no unit)")
print(f"normal strain e3 = {e3:.6f} (no unit)")
print(f"modulus M1 along [100] = {M1:.4f} {U3} = {M1 * GPA:.2f} GPa")
print(f"modulus M2 along [01-1] = {M2:.4f} {U3} = {M2 * GPA:.2f} GPa")
print(f"M2/M1 = {M2 / M1:.4f} (no unit)")
print(f"M1 from minimized energy = {force1:.6f} {U3}")
print(f"M2 from minimized energy = {force2:.6f} {U3}")
print(f"stress along [100] = {EPS * along(stress, T1):.6f} {U3}")
print(f"stress along [01-1] = {EPS * along(stress, T2):.6f} {U3}")
print(f"normal stress at 45 deg = {EPS * along(stress, diag45):.6f} {U3}")
print(f"shear stress at 45 deg = {EPS * (diag45 @ stress @ perp45):.6f} {U3}")
print(f"elastic energy density = {density:.4e} {U3}")
print(f"film thickness = {THICK:.1f} angstrom")
print(f"elastic energy per area = {density * THICK:.5f} eV/angstrom^2")
print(f"(001) film, biaxial modulus = {M001:.4f} {U3}")
print(f"(111) film, biaxial modulus = {M111:.4f} {U3}")
print(f"[100]: Young modulus = {E1:.4f} {U3}, Poisson ratio = {NU1:.4f}")
print(f"[01-1]: Young modulus = {E2:.4f} {U3}, Poisson ratio = {NU2:.4f}")
print(f"erroneous E/(1-nu) along [100] = {wrong1:.4f} {U3}")
print(f"erroneous E/(1-nu) along [01-1] = {wrong2:.4f} {U3}")
print(f"Same C11 and C12, other C44 (C44, M1, M2 in {U3}):")
for shear in (0.2, 0.3, 0.5):
    s, _ = film((C11, C12, shear), N)
    ratio = 2 * shear / (C11 - C12)
    print(f"C44 = {shear:.2f}, A = {ratio:.4f}, "
          f"M1 = {along(s, T1):.4f}, M2 = {along(s, T2):.4f}")
print("no test failed")
```

Printed output:

```
C11 = 1.000, C12 = 0.400, C44 = 0.500 eV/angstrom^3
anisotropy ratio A = 1.6667 (no unit)
D = C11+C12+2*C44 = 2.4000 eV/angstrom^3
C11+2*C12 = 1.8000 eV/angstrom^3
C11-C12+2*C44 = 1.6000 eV/angstrom^3
in-plane strain = 0.0100 (no unit)
normal strain e3 = -0.005000 (no unit)
modulus M1 along [100] = 1.2000 eV/angstrom^3 = 192.26 GPa
modulus M2 along [01-1] = 1.5000 eV/angstrom^3 = 240.33 GPa
M2/M1 = 1.2500 (no unit)
M1 from minimized energy = 1.200000 eV/angstrom^3
M2 from minimized energy = 1.500000 eV/angstrom^3
stress along [100] = 0.012000 eV/angstrom^3
stress along [01-1] = 0.015000 eV/angstrom^3
normal stress at 45 deg = 0.013500 eV/angstrom^3
shear stress at 45 deg = 0.001500 eV/angstrom^3
elastic energy density = 1.3500e-04 eV/angstrom^3
film thickness = 100.0 angstrom
elastic energy per area = 0.01350 eV/angstrom^2
(001) film, biaxial modulus = 1.0800 eV/angstrom^3
(111) film, biaxial modulus = 1.4211 eV/angstrom^3
[100]: Young modulus = 0.7714 eV/angstrom^3, Poisson ratio = 0.2857
[01-1]: Young modulus = 1.0385 eV/angstrom^3, Poisson ratio = 0.3846
erroneous E/(1-nu) along [100] = 1.0800 eV/angstrom^3
erroneous E/(1-nu) along [01-1] = 1.6875 eV/angstrom^3
Same C11 and C12, other C44 (C44, M1, M2 in eV/angstrom^3):
C44 = 0.20, A = 0.6667, M1 = 1.0000, M2 = 0.8000
C44 = 0.30, A = 1.0000, M1 = 1.0800, M2 = 1.0800
C44 = 0.50, A = 1.6667, M1 = 1.2000, M2 = 1.5000
no test failed
```
